# Inferring a pore size from the half-pressure of pore air: a numerical check

```python
"""
Result under test: air between parallel walls a distance D apart conducts as
    k/k0 = 1 / (1 + 2*beta*lam/D),   lam = lam1*p1/p  (fixed temperature),
so a halving of k at pressure p_h gives D = 2*beta*lam1*p1/p_h (half of k0)
or D = 2*beta*lam1*(p1/p_h - 2) (half of the value at p1).
k0: bulk conductivity; lam: free path defined by viscosity = rho*cbar*lam/2;
beta = (2-alpha)/alpha * 2*gamma/((gamma+1)*Pr): temperature-jump coefficient;
alpha: accommodation coefficient; gamma: heat-capacity ratio; Pr: Prandtl number.
The formula is an interpolation; a linearized BGK kinetic equation sizes its error.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

kB, sigma_sb = const.k, const.sigma


def jump_coefficient(alpha, gamma, prandtl):
    return (2 - alpha) / alpha * 2 * gamma / ((gamma + 1) * prandtl)


def kinetic_ratio(width, alpha=1.0, dof=2, cells=120):
    """k/k0 from the linearized BGK equation; width in units of
    sqrt(2kT/m)*relaxation time. Walls at +1/2 and -1/2; the fields are odd
    about the mid-plane, so only right-moving molecules are followed."""
    t, wt = np.polynomial.legendre.leggauss(32)
    t, wt = (t + 1) / 2, wt / 2
    c = 5 * t**2
    w = wt * 10 * t * np.exp(-c**2) / np.sqrt(np.pi)
    nc = len(c)
    size = 2 * cells + 2 * nc
    eye = np.eye(size)
    dens, temp = eye[:cells], eye[cells:2 * cells]
    phi0, psi0 = eye[2 * cells:2 * cells + nc], eye[2 * cells + nc:]
    tau = width / cells / c
    decay = np.exp(-tau)[:, None]
    mean = ((1 - np.exp(-tau)) / tau)[:, None]
    e_x = (c**2 - 0.5)[:, None]
    phi, psi = phi0.copy(), psi0.copy()
    m_n, m_e = np.zeros((cells, size)), np.zeros((cells, size))
    for i in range(cells):
        s_phi = dens[i] + e_x * temp[i]
        s_psi = (1 + dof / 2) * temp[i]
        phi_bar = s_phi + (phi - s_phi) * mean
        psi_bar = s_psi + (psi - s_psi) * mean
        m_n[i] = w @ phi_bar
        m_e[i] = (w * e_x[:, 0]) @ phi_bar + w @ psi_bar
        phi = s_phi + (phi - s_phi) * decay
        psi = s_psi + (psi - s_psi) * decay
    wall = 0.5
    returned = -2 * np.sqrt(np.pi) * ((w * c) @ phi)
    linear = np.vstack([
        m_n - m_n[::-1],
        2 / (3 + dof) * (m_e - m_e[::-1]),
        alpha * returned[None, :] - (1 - alpha) * phi,
        -(1 - alpha) * psi])
    rhs = np.zeros(size)
    rhs[2 * cells:2 * cells + nc] = alpha * wall * (c**2 - 1)
    rhs[2 * cells + nc:] = alpha * wall * (1 + dof / 2)
    x = np.linalg.solve(eye - linear, rhs)
    flux = (w * c**3) @ ((phi0 + phi) @ x) + (w * c) @ ((psi0 + psi) @ x)
    return flux * width / ((5 + dof) / 4)


# ---- inputs: posed values and rough air properties ----
lam1, beta, p1, p_half = 70e-9, 1.6, 1e5, 1e3
T, T_hot = 300.0, 900.0
mass = 28.96 * const.atomic_mass
gamma, prandtl, viscosity = 1.4, 0.71, 18.5e-6
porosity, background = 0.9, 5e-3
cv = kB / mass / (gamma - 1)
cp = gamma * cv
rho = p1 * mass / (kB * T)
cbar = np.sqrt(8 * kB * T / (np.pi * mass))
k0 = viscosity * cp / prandtl
lam_visc = 2 * viscosity / (rho * cbar)
assert abs(lam_visc / lam1 - 1) < 0.06

# ---- wall exchange coefficient from integrals over a Maxwellian ----
v_th = np.sqrt(2 * kB * T / mass)
number_flux = p1 / (kB * T) * v_th / np.sqrt(np.pi) * quad(
    lambda u: u * np.exp(-u * u), 0, 10)[0]


def energy_per_crossing(temperature):
    v = np.sqrt(2 * kB * temperature / mass)
    top = quad(lambda u: u**5 * np.exp(-u * u), 0, 10)[0]
    bottom = quad(lambda u: u**3 * np.exp(-u * u), 0, 10)[0]
    return 0.5 * mass * v**2 * top / bottom + kB * temperature


h_wall = number_flux * (energy_per_crossing(T + 1) - energy_per_crossing(T - 1)) / 2
beta_full = jump_coefficient(1.0, gamma, prandtl)
assert abs(h_wall / (k0 / (2 * beta_full * lam_visc)) - 1) < 1e-6

# ---- kinetic equation against the series-resistance formula ----
def half_width_formula(alpha):
    # free path is sqrt(pi)/2 in the kinetic length unit; BGK has Pr = 1
    return 2 * jump_coefficient(alpha, gamma, 1.0) * np.sqrt(np.pi) / 2


deviation, jump_excess = {}, {}
for alpha in (1.0, 0.8):
    wh = half_width_formula(alpha)
    # free-molecular limit
    thin = kinetic_ratio(0.01, alpha) * (1 + wh / 0.01)
    assert abs(thin - 1) < 0.01
    # wide gaps: resistance grows with the bulk slope, plus a constant jump
    r10 = 10 / kinetic_ratio(10.0, alpha, cells=240)
    r15 = 15 / kinetic_ratio(15.0, alpha, cells=240)
    assert abs((r15 - r10) / 5 - 1) < 0.01
    jump_excess[alpha] = (r15 - 15) / wh
    assert 1.05 < jump_excess[alpha] < 1.3
    # at half conductivity the wall resistance lies between its two limits
    deviation[alpha] = 0.5 / kinetic_ratio(wh, alpha) - 1
    assert 0 < deviation[alpha] < (jump_excess[alpha] - 1) / 2
wh = half_width_formula(1.0)


def kinetic_half(cells):
    return brentq(lambda s: kinetic_ratio(s, cells=cells) - 0.5, 1.0, 4.0, xtol=1e-7)


size_factor = kinetic_half(120) / wh
mesh_shift = abs(kinetic_half(60) / wh - size_factor)
assert mesh_shift < 2e-3

# ---- inference of the gap: closed form against a solved wall-gas-wall chain ----
D_bulk = 2 * beta * lam1 * p1 / p_half
D_1bar = 2 * beta * lam1 * (p1 / p_half - 2)


def chain_conductivity(pressure, gap):
    """Solve for flux and the two gas temperatures beside the walls."""
    jump_length = beta * lam1 * p1 / pressure
    g = k0 / jump_length
    a = np.array([[1 / g, 1, 0], [gap / k0, -1, 1], [1 / g, 0, -1]])
    return np.linalg.solve(a, np.array([1.0, 0.0, 0.0]))[0] * gap


root_bulk = brentq(lambda d: chain_conductivity(p_half, d) / k0 - 0.5, 1e-6, 1e-3, xtol=1e-13)
root_1bar = brentq(lambda d: chain_conductivity(p_half, d)
                   / chain_conductivity(p1, d) - 0.5, 1e-6, 1e-3, xtol=1e-13)
assert abs(root_bulk / D_bulk - 1) < 1e-6
assert abs(root_1bar / D_1bar - 1) < 1e-6

# ---- spherical pore: Laplace equation with a temperature jump only ----
# Left out: the reduced tangential heat flow near the curved wall, which is of
# the same order as the jump and raises the inferred diameter.
n, jump = 100, 0.7
r = np.arange(n + 1) / n
A, b = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
A[0, 0] = 1
for i in range(1, n):
    lo, hi = (r[i] - 0.5 / n)**2, (r[i] + 0.5 / n)**2
    A[i, i - 1:i + 2] = lo, -lo - hi - 2 / n**2, hi
A[n, n], A[n, n - 1], b[n] = 1 + jump * n, -jump * n, 1
f = np.linalg.solve(A, b)
assert abs((f[n] - f[n - 1]) * n - 1 / (1 + jump)) < 1e-8

# ---- spherical pore: free-molecular limit, mean incident wall temperature ----
u, wu = np.polynomial.legendre.leggauss(20)
u, wu = (u + 1) / 2, wu / 2
az = 2 * np.pi * np.arange(24) / 24
theta = 0.7
z_dir = -u[:, None] * np.cos(theta) + np.sqrt(1 - u[:, None]**2) * np.cos(az) * np.sin(theta)
z_end = np.cos(theta) + 2 * u[:, None] * z_dir
incident = np.sum(2 * u * wu * z_end.mean(axis=1))
assert abs(incident) < 1e-12
sphere_over_slab = (np.cos(theta) - incident) / np.cos(theta) / 2
D_sphere_fm = D_bulk / sphere_over_slab

# ---- lognormal spread of gaps, contributions added in parallel ----
spread = 0.7
xg, wg = np.polynomial.hermite_e.hermegauss(60)
gaps = D_bulk * np.exp(spread * xg)
wg = wg / wg.sum()


def pressure_at(fraction):
    def miss(logp):
        lam = lam1 * p1 / np.exp(logp)
        return np.sum(wg / (1 + 2 * beta * lam / gaps)) - fraction
    return np.exp(brentq(miss, np.log(1.0), np.log(1e6)))


assert abs(pressure_at(0.5) / p_half - 1) < 1e-6
curve_width = pressure_at(0.75) / pressure_at(0.25)
single_p = [brentq(lambda p: chain_conductivity(p, D_bulk) / k0 - s, 1.0, 1e6)
            for s in (0.25, 0.75)]
single_width = single_p[1] / single_p[0]
assert abs(single_width - 9) < 1e-5 and curve_width > single_width

# ---- size of neglected effects ----
def total(pressure, gap):
    return background + porosity * chain_conductivity(pressure, gap)


D_unsubtracted = brentq(lambda d: total(p_half, d) / total(p1, d) - 0.5, 1e-6, 1e-3, xtol=1e-13)
assert D_unsubtracted < D_1bar
alpha_implied = 2 / (1 + beta / beta_full)
beta_08 = jump_coefficient(0.8, gamma, prandtl)
D_08 = 2 * beta_08 * lam1 * p1 / p_half
rad_cold, rad_hot = (4 * sigma_sb * t**3 * D_bulk for t in (T, T_hot))
p_half_hot = 2 * beta * lam1 * (T_hot / T) * p1 / D_bulk
rayleigh = const.g / T * 1.0 * D_bulk**3 / (viscosity / rho * k0 / (rho * cp))
assert rayleigh < 1e-3

print(f"Free path at 1 bar (posed): {lam1*1e9:.0f} nm")
print(f"Jump coefficient beta (posed): {beta:.1f}")
print(f"Half pressure (posed): {p_half/100:.0f} mbar")
print(f"Free path at half pressure: {lam1*p1/p_half*1e6:.2f} um")
print(f"Gap D, half of bulk value: {D_bulk*1e6:.2f} um")
print(f"Gap D, half of 1 bar value: {D_1bar*1e6:.2f} um")
print(f"Knudsen number lam/D at half: {lam1*p1/p_half/D_bulk:.4f}")
for p in (1e5, 1e4, 1e3, 1e2, 1e1):
    print(f"k/k0 at {p/100:g} mbar, D = {D_bulk*1e6:.1f} um: "
          f"{chain_conductivity(p, D_bulk)/k0:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"Air gamma: {gamma:.1f}; Prandtl number (rough): {prandtl:.2f}")
print(f"Air viscosity (rough): {viscosity*1e6:.1f} uPa s")
print(f"Free path from viscosity, 1 bar: {lam_visc*1e9:.1f} nm")
print(f"Bulk air conductivity k0: {k0*1e3:.1f} mW/(m K)")
print(f"Wall exchange coefficient h, 1 bar: {h_wall:.3e} W/(m2 K)")
print(f"beta for alpha = 1: {beta_full:.3f}")
print(f"alpha implied by posed beta: {alpha_implied:.3f}")
print(f"beta for alpha = 0.8: {beta_08:.3f}")
print(f"Gap D for alpha = 0.8 (bulk ref.): {D_08*1e6:.1f} um")
for alpha in (1.0, 0.8):
    print(f"Formula excess over BGK at half, alpha {alpha:.1f}: {deviation[alpha]*100:.2f} %")
    print(f"BGK jump / simple jump, wide gap, alpha {alpha:.1f}: {jump_excess[alpha]:.3f}")
print(f"BGK half-gap / formula half-gap: {size_factor:.4f}")
print(f"Mesh shift of that ratio (60 to 120 cells): {mesh_shift:.1e}")
print(f"Gap D with BGK correction (bulk ref.): {D_bulk*size_factor*1e6:.1f} um")
print(f"Sphere/slab conductivity, free-molecular: {sphere_over_slab:.3f}")
print(f"Sphere diameter, temperature jump only (wall layer left out): {D_bulk*1e6:.1f} um")
print(f"Sphere diameter, free-molecular estimate: {D_sphere_fm*1e6:.1f} um")
print(f"Lognormal spread of ln D: {spread:.1f}")
print(f"Half pressure with spread, gaps in parallel: {pressure_at(0.5)/100:.2f} mbar")
print(f"p(75%)/p(25%) by the formula, single size: {single_width:.2f}")
print(f"p(75%)/p(25%) by the formula, with spread, gaps in parallel: {curve_width:.2f}")
print(f"Porosity (rough): {porosity:.1f}")
print(f"Vacuum background (rough): {background*1e3:.1f} mW/(m K)")
print(f"Larger of the two gaps D that halve the total conductivity: {D_unsubtracted*1e6:.1f} um")
print(f"Pore radiation (black, opaque walls) at {T:.0f} K: {rad_cold*1e3:.3f} mW/(m K)")
print(f"Pore radiation (black, opaque walls) at {T_hot:.0f} K: {rad_hot*1e3:.2f} mW/(m K)")
print(f"Half pressure at {T_hot:.0f} K, fixed cross-section: {p_half_hot/100:.0f} mbar")
print(f"Rayleigh number, 1 K across pore, 1 bar: {rayleigh:.1e}")
print("all assertions hold")
```

It prints:

```
Free path at 1 bar (posed): 70 nm
Jump coefficient beta (posed): 1.6
Half pressure (posed): 10 mbar
Free path at half pressure: 7.00 um
Gap D, half of bulk value: 22.40 um
Gap D, half of 1 bar value: 21.95 um
Knudsen number lam/D at half: 0.3125
k/k0 at 1000 mbar, D = 22.4 um: 0.9901
k/k0 at 100 mbar, D = 22.4 um: 0.9091
k/k0 at 10 mbar, D = 22.4 um: 0.5000
k/k0 at 1 mbar, D = 22.4 um: 0.0909
k/k0 at 0.1 mbar, D = 22.4 um: 0.0099
Temperature: 300 K
Air gamma: 1.4; Prandtl number (rough): 0.71
Air viscosity (rough): 18.5 uPa s
Free path from viscosity, 1 bar: 68.0 nm
Bulk air conductivity k0: 26.2 mW/(m K)
Wall exchange coefficient h, 1 bar: 1.171e+05 W/(m2 K)
beta for alpha = 1: 1.643
alpha implied by posed beta: 1.013
beta for alpha = 0.8: 2.465
Gap D for alpha = 0.8 (bulk ref.): 34.5 um
Formula excess over BGK at half, alpha 1.0: 7.17 %
BGK jump / simple jump, wide gap, alpha 1.0: 1.171
Formula excess over BGK at half, alpha 0.8: 6.30 %
BGK jump / simple jump, wide gap, alpha 0.8: 1.140
BGK half-gap / formula half-gap: 1.1488
Mesh shift of that ratio (60 to 120 cells): 3.9e-04
Gap D with BGK correction (bulk ref.): 25.7 um
Sphere/slab conductivity, free-molecular: 0.500
Sphere diameter, temperature jump only (wall layer left out): 22.4 um
Sphere diameter, free-molecular estimate: 44.8 um
Lognormal spread of ln D: 0.7
Half pressure with spread, gaps in parallel: 10.00 mbar
p(75%)/p(25%) by the formula, single size: 9.00
p(75%)/p(25%) by the formula, with spread, gaps in parallel: 11.28
Porosity (rough): 0.9
Vacuum background (rough): 5.0 mW/(m K)
Larger of the two gaps D that halve the total conductivity: 14.1 um
Pore radiation (black, opaque walls) at 300 K: 0.137 mW/(m K)
Pore radiation (black, opaque walls) at 900 K: 3.70 mW/(m K)
Half pressure at 900 K, fixed cross-section: 30 mbar
Rayleigh number, 1 K across pore, 1 bar: 1.0e-06
all assertions hold
```
